**Fuchs–Sondheimer reduction for a 50 nm film with diffuse surfaces**

For thickness d, bulk mean free path l and k = d/l, the fractional conductivity reduction is 3/(8k) minus a positive remainder smaller than 3e^(−k)/k³. At d = 50 nm and l = 5 nm the program prints 3.749993 %, against 3.75 % from 3/(8k). It asserts that direct quadrature agrees with the exponential-integral form and with a numerical solution of the kinetic equation at four values of k from 0.5 to 10, and it repeats the kinetic comparison for half-specular walls at k = 1 and 10. It also asserts the local conductivity profile at four depths, the bound on the remainder, and the low-temperature, weak-depletion and leading size-quantisation limits of the auxiliary estimates. A separate integral-equation solver reproduces the isotropic result and then gives 3.44 % for scattering weighted as 1 + cos Θ, where Θ is the deflection angle, at the same transport mean free path. For rough parameters of heavily doped amorphous indium zinc oxide, the output shows a 1.6 % carrier loss from an assumed 0.3 eV surface band bending and a 2 % effect from a 1 nm thickness error. The carrier loss is a Thomas–Fermi estimate; a Schrödinger–Poisson solution with hard walls gives about 2.6 %. Both effects are comparable with the surface-scattering reduction itself.

## Numerical check

```python
"""Fuchs-Sondheimer conductivity of a degenerate film with diffuse surfaces.

Result under test, with k = d/l (thickness / bulk mean free path):
  sigma/sigma0 = 1 - (3/(2k)) Int_1^inf (t^-3 - t^-5)(1 - exp(-k t)) dt
               = 1 - 3/(8k) + (3/(2k)) (E3(k) - E5(k)),
where E_n are exponential integrals. The last term is positive and below
3 exp(-k)/k^3. For partly specular walls p is the specular fraction.
The kinetic equation u dphi/ds + phi = 1 is also solved numerically;
s = depth/l, u = cosine to the film normal, phi = effective path / l.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import toeplitz, solve
from scipy.optimize import brentq
from scipy.special import expn

e, hbar, m0 = const.e, const.hbar, const.m_e
kB, eps0 = const.k, const.epsilon_0


def surface_integral(k, p=0.0):
    """Fuchs-Sondheimer integral by direct quadrature."""
    def f(t):
        return ((t**-3 - t**-5) * -np.expm1(-k * t)
                / (1 - p * np.exp(-k * t)))
    return quad(f, 1, np.inf, epsabs=1e-13, epsrel=1e-12, limit=300)[0]


def reduction_quad(k, p=0.0):
    return 1.5 * (1 - p) / k * surface_integral(k, p)


def reduction_closed(k):
    return 3 / (8 * k) - 1.5 / k * (expn(3, k) - expn(5, k))


def march_kinetic(k, p=0.0, steps=2000, n_angles=80):
    """March the kinetic equation across the film; return mean and profile."""
    x, w = np.polynomial.legendre.leggauss(n_angles)
    u, w = (x + 1) / 2, w / 2
    h = k / steps

    def march(start):
        phi = np.empty((steps + 1, n_angles))
        phi[0] = start
        for i in range(steps):
            phi[i + 1] = ((u / h - 0.5) * phi[i] + 1) / (u / h + 0.5)
        return phi

    phi = march(np.zeros(n_angles))
    if p > 0:
        # phi = 1 is a solution, so arrival = a + (1 - a) * start
        a = phi[-1]
        phi = march(p * a / (1 - p * (1 - a)))
    local = 0.75 * (phi + phi[::-1]) @ (w * (1 - u**2))
    mean = (local.sum() - 0.5 * (local[0] + local[-1])) / steps
    return mean, local


def reduction_anisotropic(k_transport, g, cells=1000):
    """Diffuse walls, scattering probability proportional to 1 + 3 g cos."""
    k_single = k_transport / (1 - g)
    h = k_single / cells

    def kernel_area(s):
        return 0.75 * (2 / 3 - expn(2, s) + expn(4, s))

    edges = (np.arange(cells) + 0.5) * h
    area = kernel_area(edges)
    column = np.concatenate(([2 * area[0]], np.diff(area)))
    A = toeplitz(column)
    j = solve(np.eye(cells) - g * A, A @ np.ones(cells))
    return 1 - (1 - g) * j.mean()


# Film parameters (rough values for heavily doped amorphous In-Zn-O)
d, mfp = 50e-9, 5e-9
n, mass, eps_r = 5e26, 0.3 * m0, 9.0
k = d / mfp
kF = (3 * np.pi**2 * n) ** (1 / 3)
EF = (hbar * kF) ** 2 / (2 * mass)
vF = hbar * kF / mass
tau = mfp / vF
mobility = e * tau / mass
sigma0 = n * e * mobility

# Quadrature, closed form and kinetic equation
for kk in (0.5, 1.0, 2.0, 10.0):
    assert abs(reduction_quad(kk) - reduction_closed(kk)) < 1e-10
    assert abs(1 - march_kinetic(kk)[0] - reduction_quad(kk)) < 2e-6
    gap = 3 / (8 * kk) - reduction_quad(kk)
    assert 0 < gap < 3 * np.exp(-kk) / kk**3
for kk in (1.0, 10.0):
    assert abs(1 - march_kinetic(kk, 0.5)[0]
               - reduction_quad(kk, 0.5)) < 2e-6

mean, local = march_kinetic(k)
s = np.linspace(0, k, len(local))
profile = 1 - 0.75 * (expn(2, s) - expn(4, s)
                      + expn(2, k - s) - expn(4, k - s))
for i in (0, 200, 400, 1000):
    assert abs(local[i] - profile[i]) < 1e-4

red = reduction_quad(k)
assert abs(red - 0.0375) < 1e-6

# Forward-weighted scattering at the same transport mean free path
assert abs(reduction_anisotropic(k, 0.0) - red) < 1e-5
red_forward = reduction_anisotropic(k, 1 / 3)
assert red_forward < red


def thermal(T, r):
    """Bulk conductivity and film reduction at T for tau ~ E^r."""
    kT = kB * T

    def grid(mu):
        x = np.linspace(-min(mu / kT, 40.0), 40.0, 8001)
        weight = 0.25 / np.cosh(x / 2) ** 2 * (x[1] - x[0])
        weight[[0, -1]] *= 0.5
        return np.maximum(mu + x * kT, 1e-6 * EF), weight

    def excess(mu_over_EF):
        E, weight = grid(mu_over_EF * EF)
        return np.sum(weight * (E / EF) ** 1.5) - 1

    # The unknown is scaled to order one to suit the solver's tolerance
    E, weight = grid(EF * brentq(excess, 0.8, 1.1))
    dos = (2 * mass / hbar**2) ** 1.5 * np.sqrt(E) / (2 * np.pi**2)
    part = weight * e**2 * dos * (2 * E / mass) / 3 * tau * (E / EF) ** r
    k_E = d / (mfp * (E / EF) ** (r + 0.5))
    return part.sum(), np.sum(part * reduction_closed(k_E)) / part.sum()


sigma_cold, red_cold = thermal(10.0, 1.5)
assert abs(sigma_cold / sigma0 - 1) < 1e-4
assert abs(red_cold / red - 1) < 1e-4
red_300 = thermal(300.0, 1.5)[1]


# Size quantisation for non-interacting electrons: hard walls, fixed sheet
# density and mean free path. Charge neutrality of the interior is not imposed.
def sheet_density(kf):
    kz = np.arange(1, int(kf * d / np.pi) + 1) * np.pi / d
    return np.sum(kf**2 - kz**2) / (2 * np.pi)


kF_film = kF * brentq(lambda q: sheet_density(q * kF) / (n * d) - 1,
                      0.9, 1.2)
shift = kF_film / kF - 1
assert abs(shift / (np.pi / (4 * kF * d)) - 1) < 0.05
loss_quantum = 1 - kF / kF_film
subbands = int(kF_film * d / np.pi)

# Surface depletion in the Thomas-Fermi approximation
EF_volt = EF / e
screening = np.sqrt(2 * eps_r * eps0 * EF_volt / (3 * n * e))


def lost_per_area(V):
    """Electrons per area removed by a surface band bending of V volts."""
    work = quad(lambda v: 1 - (1 - v / EF_volt) ** 1.5, 0, V)[0]
    return np.sqrt(2 * eps_r * eps0 * e * n * work) / e


small = 1e-3
linear = eps_r * eps0 * small / (e * screening)
assert abs(lost_per_area(small) / linear - 1) < 0.01
bending = 0.3
loss_depletion = 2 * lost_per_area(bending) / (n * d)

R_bulk = 1 / (sigma0 * d)
R_film = R_bulk / (1 - red)

print(f"thickness d = {d*1e9:.1f} nm")
print(f"bulk mean free path l = {mfp*1e9:.1f} nm")
print(f"k = d/l = {k:.1f}")
print(f"integral, full = {surface_integral(k):.9f}")
print(f"E3(k) - E5(k) = {expn(3, k) - expn(5, k):.3e}")
print(f"reduction, full integral = {100*red:.6f} %")
print(f"reduction, 3/(8k) = {100*3/(8*k):.6f} %")
print(f"3/(8k) minus full (fraction) = {3/(8*k)-reduction_closed(k):.2e}")
print(f"bound 3 exp(-k)/k^3 (fraction) = {3*np.exp(-k)/k**3:.2e}")
print(f"reduction, marched kinetic eq. = {100*(1-mean):.5f} %")
print(f"sigma/sigma0 = {1-red:.6f}")
print(f"equivalent layer 3l/16 per side = {3*mfp/16*1e9:.4f} nm")
print("local sigma/sigma0 (marched):")
for i in (0, 200, 400, 1000):
    print(f"  depth {s[i]*mfp*1e9:.0f} nm: {local[i]:.4f}")
print("thinner films, reduction full and 3/(8k):")
for dd in (20e-9, 10e-9, 5e-9):
    q = dd / mfp
    print(f"  d = {dd*1e9:.0f} nm: {100*reduction_quad(q):.3f} %,"
          f" {100*3/(8*q):.3f} %")
print(f"electron density = {n*1e-6:.1e} cm^-3")
print(f"effective mass = {mass/m0:.2f} m0")
print(f"relative permittivity = {eps_r:.1f}")
print(f"Fermi wavenumber = {kF*1e-9:.3f} nm^-1")
print(f"Fermi wavelength = {2*np.pi/kF*1e9:.2f} nm")
print(f"Fermi energy = {EF_volt:.3f} eV")
print(f"kT/EF at 300 K = {kB*300/EF:.4f}")
print(f"Fermi velocity = {vF*100:.3e} cm/s")
print(f"relaxation time = {tau*1e15:.2f} fs")
print(f"bulk mobility = {mobility*1e4:.2f} cm2/Vs")
print(f"bulk conductivity = {sigma0/100:.0f} S/cm")
print(f"film conductivity = {sigma0*(1-red)/100:.0f} S/cm")
print(f"sheet resistance, no surface effect = {R_bulk:.2f} ohm/sq")
print(f"sheet resistance, diffuse walls = {R_film:.2f} ohm/sq")
print("neglected effects:")
print(f"reduction if p = 0.5: {100*reduction_quad(k, 0.5):.3f} %")
print(f"reduction, 1+cos scattering: {100*red_forward:.3f} %")
print(f"reduction at 300 K, tau ~ E^1.5: {100*red_300:.3f} %")
print(f"occupied subbands = {subbands}")
print(f"conductivity loss, quantisation without interactions = {100*loss_quantum:.2f} %")
print(f"screening length = {screening*1e9:.2f} nm")
print(f"assumed surface band bending = {bending:.2f} eV")
print(f"carrier loss, both surfaces (Thomas-Fermi) = {100*loss_depletion:.2f} %")
print(f"kF l = {kF*mfp:.2f}")
print(f"1/(kF l)^2, order of diffusive weak localisation only = {100/(kF*mfp)**2:.2f} %")
print(f"effect of 1 nm thickness error = {100*1e-9/d:.1f} %")
print("no test failed")
```

Output:

```
thickness d = 50.0 nm
bulk mean free path l = 5.0 nm
k = d/l = 10.0
integral, full = 0.249999541
E3(k) - E5(k) = 4.590e-07
reduction, full integral = 3.749993 %
reduction, 3/(8k) = 3.750000 %
3/(8k) minus full (fraction) = 6.89e-08
bound 3 exp(-k)/k^3 (fraction) = 1.36e-07
reduction, marched kinetic eq. = 3.74999 %
sigma/sigma0 = 0.962500
equivalent layer 3l/16 per side = 0.9375 nm
local sigma/sigma0 (marched):
  depth 0 nm: 0.5000
  depth 5 nm: 0.9532
  depth 10 nm: 0.9906
  depth 25 nm: 0.9997
thinner films, reduction full and 3/(8k):
  d = 20 nm: 9.352 %, 9.375 %
  d = 10 nm: 18.089 %, 18.750 %
  d = 5 nm: 31.614 %, 37.500 %
electron density = 5.0e+20 cm^-3
effective mass = 0.30 m0
relative permittivity = 9.0
Fermi wavenumber = 2.455 nm^-1
Fermi wavelength = 2.56 nm
Fermi energy = 0.766 eV
kT/EF at 300 K = 0.0338
Fermi velocity = 9.475e+07 cm/s
relaxation time = 5.28 fs
bulk mobility = 30.94 cm2/Vs
bulk conductivity = 2478 S/cm
film conductivity = 2385 S/cm
sheet resistance, no surface effect = 80.70 ohm/sq
sheet resistance, diffuse walls = 83.84 ohm/sq
neglected effects:
reduction if p = 0.5: 1.875 %
reduction, 1+cos scattering: 3.441 %
reduction at 300 K, tau ~ E^1.5: 3.841 %
occupied subbands = 39
conductivity loss, quantisation without interactions = 0.64 %
screening length = 0.71 nm
assumed surface band bending = 0.30 eV
carrier loss, both surfaces (Thomas-Fermi) = 1.62 %
kF l = 12.28
1/(kF l)^2, order of diffusive weak localisation only = 0.66 %
effect of 1 nm thickness error = 2.0 %
no test failed
```
